# Vacancy fraction from length and lattice-parameter expansion: the factor of three: a numerical check

```python
"""
Result under test (Simmons-Balluffi relation for a cubic crystal):
    c = 1 - ((1 + e_a)/(1 + e_L))**3  ~  3*(e_L - e_a)
c   : net vacant-site fraction (vacant sites minus interstitials, per site)
e_L : macroscopic length strain;  e_a : lattice-parameter strain
Atoms are conserved, the reference crystal has negligible vacancies,
and e_L is the same along all three axes.
"""
import numpy as np
import sympy as sp
from scipy import constants, sparse
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import cg


def vacancy_fraction(length_strain, lattice_strain):
    return 1 - ((1 + lattice_strain) / (1 + length_strain))**3


# ---- Leading term of the exact relation, by symbolic expansion ----
t, sL, sA = sp.symbols("t sL sA")
exact_symbolic = 1 - ((1 + t * sA) / (1 + t * sL))**3
first_order = sp.diff(exact_symbolic, t).subs(t, 0)
assert sp.simplify(first_order - 3 * (sL - sA)) == 0


# ---- Spring crystal with random vacancies and local relaxation ----
def relaxed_crystal(side, n_vacancies, pull, seed):
    """Simple cubic block, spacing 1, free surfaces, harmonic springs.
    Opposite neighbours of each vacancy are pulled inward by 'pull'.
    Returns atom count, three outer lengths, three diffraction spacings."""
    rng = np.random.default_rng(seed)
    occupied = np.ones(side**3, dtype=bool)
    occupied[rng.choice(side**3, n_vacancies, replace=False)] = False
    occupied = occupied.reshape(side, side, side)
    sites = np.argwhere(occupied)
    n_atoms = len(sites)
    index = np.full((side, side, side), -1)
    index[occupied] = np.arange(n_atoms)
    stiffness = sparse.csr_matrix((3 * n_atoms, 3 * n_atoms))
    bonds = [((1, 0, 0), 1.0), ((0, 1, 0), 1.0), ((0, 0, 1), 1.0),
             ((1, 1, 0), 0.5), ((1, -1, 0), 0.5), ((1, 0, 1), 0.5),
             ((1, 0, -1), 0.5), ((0, 1, 1), 0.5), ((0, 1, -1), 0.5)]
    for offset, spring in bonds:
        target = sites + np.array(offset)
        first = np.where(np.all((target >= 0) & (target < side), axis=1))[0]
        second = index[tuple(target[first].T)]
        first, second = first[second >= 0], second[second >= 0]
        direction = np.array(offset) / np.linalg.norm(offset)
        rows = np.arange(len(first))
        stretch = sparse.csr_matrix((len(first), 3 * n_atoms))
        for axis in range(3):
            if direction[axis] != 0:
                values = np.full(len(first), direction[axis])
                stretch = stretch + sparse.csr_matrix(
                    (np.concatenate([values, -values]),
                     (np.concatenate([rows, rows]),
                      np.concatenate([3 * second + axis, 3 * first + axis]))),
                    shape=stretch.shape)
        stiffness = stiffness + spring * (stretch.T @ stretch)
    stiffness = stiffness.tocsr()
    force = np.zeros(3 * n_atoms)
    for vacancy in np.argwhere(~occupied):
        for axis in range(3):
            if 0 < vacancy[axis] < side - 1:
                low, high = vacancy.copy(), vacancy.copy()
                low[axis] -= 1
                high[axis] += 1
                i, j = index[tuple(low)], index[tuple(high)]
                if i >= 0 and j >= 0:
                    force[3 * i + axis] += pull
                    force[3 * j + axis] -= pull
    shift = np.zeros(3 * n_atoms)
    for _ in range(2):  # second pass refines the first solution
        shift = shift + cg(stiffness, force - stiffness @ shift)[0]
    residual = np.linalg.norm(force - stiffness @ shift)
    assert residual < 1e-7 * np.linalg.norm(force)
    position = sites + shift.reshape(-1, 3)
    lengths, spacings = [], []
    for axis in range(3):
        x = position[:, axis]
        gap = (x[sites[:, axis] == side - 1].mean()
               - x[sites[:, axis] == 0].mean())
        lengths.append(gap * side / (side - 1))  # each plane owns one cell
        peak = minimize_scalar(
            lambda q: -abs(np.exp(1j * q * x).sum()),
            bounds=(2 * np.pi - 0.1, 2 * np.pi + 0.1), method="bounded",
            options={"xatol": 1e-8})
        spacings.append(2 * np.pi / peak.x)
    return n_atoms, np.array(lengths), np.array(spacings)


block_side, block_vacancies, n_samples = 20, 160, 4
true_fraction = block_vacancies / block_side**3
with_xray, length_only, lattice_strains = [], [], []
for seed in range(n_samples):
    atoms, lengths, spacings = relaxed_crystal(
        block_side, block_vacancies, 0.1, seed)
    # reference: perfect cube of the same number of atoms, spacing 1
    mean_e_L = np.prod(lengths / atoms**(1 / 3))**(1 / 3) - 1
    mean_e_a = np.prod(spacings)**(1 / 3) - 1
    with_xray.append(vacancy_fraction(mean_e_L, mean_e_a))
    length_only.append(vacancy_fraction(mean_e_L, 0.0))
    lattice_strains.append(mean_e_a)
model_fraction = np.mean(with_xray)
model_length_only = np.mean(length_only)
# tolerance: free surfaces and few vacancies make the small block uneven
assert abs(model_fraction / true_fraction - 1) < 0.08
assert abs(model_length_only / true_fraction - 1) > 0.15

# ---- New planes on one axis only: factor 3 fails, the sum holds ----
planes, extra = 10000, 9
one_axis_fraction = extra * planes**2 / (planes**2 * (planes + extra))
axis_differences = np.array([0.0, 0.0, extra / planes])
assert abs(axis_differences.sum() / one_axis_fraction - 1) < 2e-3
assert abs(3 * axis_differences[2] / one_axis_fraction - 3) < 1e-2

# ---- Worked example: rough values for aluminium just below melting ----
side_cold_mm, a_cold_nm, temperature = 100.0, 0.405, 930.0
lattice_strain, difference = 0.0180, 3e-4
length_strain = lattice_strain + difference
side_hot_mm = side_cold_mm * (1 + length_strain)
a_hot_nm = a_cold_nm * (1 + lattice_strain)
linear = 3 * difference
exact = vacancy_fraction(length_strain, lattice_strain)
sites_cold = 4 * (side_cold_mm * 1e6 / a_cold_nm)**3
sites_hot = 4 * (side_hot_mm * 1e6 / a_hot_nm)**3
counted = (sites_hot - sites_cold) / sites_hot
assert abs(counted / exact - 1) < 1e-9
assert abs(linear / exact - (1 + length_strain + difference)) < 1e-6
density_cm3 = exact * 4 / (a_hot_nm * 1e-7)**3

# ---- Size of neglected effects ----
k_eV = constants.k / constants.e
expansion_per_K = 3.5e-5      # rough, near melting
mismatch = abs(vacancy_fraction(length_strain,
                                lattice_strain + expansion_per_K) - exact)
reading_error = 1e-5
reading = 3 * np.sqrt(2) * reading_error
draws = np.random.default_rng(5).normal(0, reading_error, (2, 200000))
sampled = np.std(vacancy_fraction(length_strain + draws[0],
                                  lattice_strain + draws[1]))
assert abs(sampled / reading - 1) < 0.03  # includes the thermal-strain factor
formation_eV, binding_eV, interstitial_eV = 0.7, 0.1, 3.0   # rough
cold_fraction = exact * np.exp(-formation_eV / k_eV
                               * (1 / 293.0 - 1 / temperature))
interstitials = np.exp(-interstitial_eV / (k_eV * temperature))
grid = np.array([(i, j, k) for i in range(-2, 3) for j in range(-2, 3)
                 for k in range(-2, 3) if (i + j + k) % 2 == 0])
neighbours = int(np.sum(np.sum(grid**2, axis=1) == 2))
pair_factor = neighbours / 2 * np.exp(binding_eV / (k_eV * temperature))
single = (-1 + np.sqrt(1 + 8 * pair_factor * exact)) / (4 * pair_factor)
in_pairs = 2 * pair_factor * single**2
assert abs(single + in_pairs - exact) < 1e-12
assert mismatch > max(linear - exact, reading, in_pairs,
                      cold_fraction, interstitials)

print("WORKED EXAMPLE (rough aluminium values)")
print(f"temperature                         {temperature:.0f} K")
print(f"cold side length                    {side_cold_mm:.3f} mm")
print(f"hot side length                     {side_hot_mm:.3f} mm")
print(f"cold lattice parameter              {a_cold_nm:.5f} nm")
print(f"hot lattice parameter               {a_hot_nm:.5f} nm")
print(f"length strain e_L                   {length_strain:.4f}")
print(f"lattice strain e_a                  {lattice_strain:.4f}")
print(f"difference e_L - e_a                {difference:.1e}")
print(f"vacancy fraction, linear            {linear:.3e}")
print(f"vacancy fraction, exact             {exact:.3e}")
print(f"linear answer in percent            {100 * linear:.3f} %")
print(f"sites per vacancy, linear           {1 / linear:.0f}")
print(f"sites cold                          {sites_cold:.4e}")
print(f"sites hot                           {sites_hot:.4e}")
print(f"added sites                         {sites_hot - sites_cold:.3e}")
print(f"vacancy density, exact              {density_cm3:.2e} cm^-3")
print("NEGLECTED EFFECTS (as vacancy fraction)")
print(f"linear minus exact                  {linear - exact:.2e}")
print(f"  relative to exact                 {100 * (linear / exact - 1):.2f} %")
print(f"expansion coefficient (rough)       {expansion_per_K:.1e} 1/K")
print(f"1 K mismatch of measurements        {mismatch:.2e}")
print(f"  relative to exact                 {100 * mismatch / exact:.1f} %")
print(f"reading error of each strain        {reading_error:.0e}")
print(f"resulting error of fraction         {reading:.1e}")
print(f"formation energy (rough)            {formation_eV:.1f} eV")
print(f"vacancies at 293 K                  {cold_fraction:.0e}")
print(f"divacancy binding energy (rough)    {binding_eV:.1f} eV")
print(f"vacant sites held in divacancies    {in_pairs:.1e}")
print(f"  share of all vacant sites         {100 * in_pairs / exact:.1f} %")
print(f"interstitial energy (rough)         {interstitial_eV:.1f} eV")
print(f"interstitials                       {interstitials:.0e}")
print("SPRING CRYSTAL WITH RELAXED VACANCIES")
print(f"sites per block                     {block_side**3}")
print(f"vacancies per block                 {block_vacancies}")
print(f"blocks averaged                     {n_samples}")
print(f"true vacancy fraction               {true_fraction:.4f}")
print(f"mean lattice strain                 {np.mean(lattice_strains):.2e}")
print(f"fraction from length and spacing    {model_fraction:.4f}")
print(f"fraction from length alone          {model_length_only:.4f}")
print("NEW PLANES ON ONE AXIS ONLY")
print(f"planes per axis, planes added       {planes}, {extra}")
print(f"true vacancy fraction               {one_axis_fraction:.3e}")
print(f"sum of three differences            {axis_differences.sum():.3e}")
print(f"3 x difference on that axis         {3 * axis_differences[2]:.3e}")
print(f"3 x difference on another axis      {3 * axis_differences[0]:.3e}")
print("PASS")
```

It prints:

```
WORKED EXAMPLE (rough aluminium values)
temperature                         930 K
cold side length                    100.000 mm
hot side length                     101.830 mm
cold lattice parameter              0.40500 nm
hot lattice parameter               0.41229 nm
length strain e_L                   0.0183
lattice strain e_a                  0.0180
difference e_L - e_a                3.0e-04
vacancy fraction, linear            9.000e-04
vacancy fraction, exact             8.836e-04
linear answer in percent            0.090 %
sites per vacancy, linear           1111
sites cold                          6.0214e+25
sites hot                           6.0267e+25
added sites                         5.325e+22
vacancy density, exact              5.04e+19 cm^-3
NEGLECTED EFFECTS (as vacancy fraction)
linear minus exact                  1.64e-05
  relative to exact                 1.86 %
expansion coefficient (rough)       3.5e-05 1/K
1 K mismatch of measurements        1.03e-04
  relative to exact                 11.7 %
reading error of each strain        1e-05
resulting error of fraction         4.2e-05
formation energy (rough)            0.7 eV
vacancies at 293 K                  5e-12
divacancy binding energy (rough)    0.1 eV
vacant sites held in divacancies    3.0e-05
  share of all vacant sites         3.4 %
interstitial energy (rough)         3.0 eV
interstitials                       6e-17
SPRING CRYSTAL WITH RELAXED VACANCIES
sites per block                     8000
vacancies per block                 160
blocks averaged                     4
true vacancy fraction               0.0200
mean lattice strain                 -1.86e-03
fraction from length and spacing    0.0202
fraction from length alone          0.0147
NEW PLANES ON ONE AXIS ONLY
planes per axis, planes added       10000, 9
true vacancy fraction               8.992e-04
sum of three differences            9.000e-04
3 x difference on that axis         2.700e-03
3 x difference on another axis      0.000e+00
PASS
```
